**Two kinetic-energy estimators at the node of triplet H\(_2\)**

The program compares \(K=-\nabla^2\psi/(2\psi)\) with \(G=\tfrac12|\nabla\ln|\psi||^2\) under the density \(\psi^2\), for an antisymmetric function built from two 1s orbitals at a nuclear separation of 2 bohr. It asserts that quadrature gives both estimators the closed-form mean, 1.3226 hartree, and that \(\langle K^2\rangle\) agrees with its closed form within 0.2 percent. It also asserts that \(G\) approaches \(1/(2d^2)\) at distance \(d\) from a point of the node. The tail law \(P(G>g)\to Cg^{-3/2}\) and the growth \(3C\sqrt g\) of the second moment cut at \(g\) are each asserted within 3 percent, with \(C=0.0728\) hartree\(^{3/2}\). In independent samples, the median sample variance of \(G\) rises from 0.37 to 3.13 hartree\(^2\) as the block size goes from 100 to 10000, and the program asserts this rise; that of \(K\) also rises, from 1.98 to 2.57 towards its finite value 2.76, so the rise alone does not show infinite variance. It further asserts that, with the potential energy \(V\) added, \(K+V\) has a smaller median block error than \(G+V\) at block size 1000; the output shows 0.005 against 0.052 hartree. Symbolic tests cover an oscillator state with a node and the nodeless hydrogen 1s state, for which \(G\) is constant.

## Numerical verification

```python
"""
Kinetic-energy estimators under the density psi^2 (hartree atomic units):
    K = -(1/2) (laplacian psi)/psi,    G = (1/2) |grad ln|psi||^2.
Result under test: K and G have equal means, but at a node G -> 1/(2 d^2),
P(G > g) -> C g^(-3/2), and G has infinite variance; K has finite variance.
System: triplet H2, psi = a(1)b(2) - b(1)a(2), 1s orbitals a, b with exponent
zeta on nuclei A, B at separation R. V is the full Coulomb potential.
lam = (rA+rB)/R, mu = (rA-rB)/R; the node is mu1 = mu2.
"""
import numpy as np
import sympy as sp
from scipy import constants
from scipy.optimize import brentq
from scipy.stats import qmc

zeta, R = 1.0, 2.0
w = zeta * R
A = np.array([0.0, 0.0, -R / 2])
B = -A
hartree_ev = constants.physical_constants["Hartree energy in eV"][0]


def wave(x):
    """Return psi, its 6D gradient, -(1/2) laplacian psi, and V."""
    p1, p2 = x[..., :3], x[..., 3:]
    v1a, v1b, v2a, v2b = p1 - A, p1 - B, p2 - A, p2 - B
    r1a, r1b, r2a, r2b = [np.sqrt(np.sum(v * v, axis=-1))
                          for v in (v1a, v1b, v2a, v2b)]
    direct = np.exp(-zeta * (r1a + r2b))
    exchange = np.exp(-zeta * (r1b + r2a))
    psi = direct - exchange
    g1 = -zeta * (v1a * (direct / r1a)[..., None]
                  - v1b * (exchange / r1b)[..., None])
    g2 = -zeta * (v2b * (direct / r2b)[..., None]
                  - v2a * (exchange / r2a)[..., None])
    kin = -zeta**2 * psi + zeta * ((1 / r1a + 1 / r2b) * direct
                                 - (1 / r1b + 1 / r2a) * exchange)
    r12 = np.sqrt(np.sum((p1 - p2)**2, axis=-1))
    pot = -1 / r1a - 1 / r1b - 1 / r2a - 1 / r2b + 1 / r12 + 1 / R
    return psi, np.concatenate([g1, g2], axis=-1), kin, pot


def elliptic_G(l1, l2, m1, m2):
    h = (1 - m1**2) / (l1**2 - m1**2) + (1 - m2**2) / (l2**2 - m2**2)
    return zeta**2 + 0.5 * zeta**2 * h / np.sinh(w * (m1 - m2) / 2)**2


# Derivatives and the logarithmic identity, by finite differences of psi.
step = 1e-3
for point in np.array([[0.4, 0.2, -0.7, -0.3, 0.5, 0.8],
                       [0.8, -0.3, 0.5, 0.2, 0.6, -0.4]]):
    psi0, grad0, kin0, _ = wave(point)
    shifts = step * np.eye(6)
    plus, minus = wave(point + shifts)[0], wave(point - shifts)[0]
    assert np.allclose((plus - minus) / (2 * step), grad0, atol=2e-6)
    lap = np.sum(plus + minus - 2 * psi0) / step**2
    assert abs(-0.5 * lap - kin0) < 1e-5
    lap_log = np.sum(np.log(abs(plus)) + np.log(abs(minus))
                     - 2 * np.log(abs(psi0))) / step**2
    K0, G0 = kin0 / psi0, 0.5 * np.sum(grad0**2) / psi0**2
    assert abs(-0.5 * lap_log - K0 - G0) < 1e-3 * (1 + abs(K0 + G0))

# Closed matrix elements of the normalized orbitals.
S = np.exp(-w) * (1 + w + w**2 / 3)
t_aa = zeta**2 / 2
t_ab = zeta**2 * (-S / 2 + np.exp(-w) * (1 + w))
q_aa = 1.25 * zeta**4
q_ab = zeta**4 * (S / 4 + np.exp(-w) * (1 - w))
T_exact = 2 * (t_aa - S * t_ab) / (1 - S**2)
K2_exact = 2 * (q_aa + t_aa**2 - S * q_ab - t_ab**2) / (1 - S**2)
var_K = K2_exact - T_exact**2
norm = 2 * (1 - S**2) * np.pi**2 / zeta**6


def density(l1, l2, m1, m2):
    """Normalized probability density in lam1, lam2, mu1, mu2."""
    volume = (2 * np.pi)**2 * (R / 2)**6 * (l1**2 - m1**2) * (l2**2 - m2**2)
    return (4 * np.exp(-w * (l1 + l2)) * np.sinh(w * (m1 - m2) / 2)**2
            * volume / norm)


def angular_rule(order):
    """Nodes and weights in mu = cos(theta), Gauss-Legendre in theta."""
    node_x, node_w = np.polynomial.legendre.leggauss(order)
    theta = np.pi * (node_x + 1) / 2
    return np.cos(theta), np.pi / 2 * node_w * np.sin(theta)


# Four-dimensional quadrature of norm, means and second moment of K.
# The maps lam = 1 + length*u^2 and mu = cos(theta) bound the integrand of
# K^2 at the nuclei; unequal orders in mu1 and mu2 avoid points on the node.
u, wu = np.polynomial.legendre.leggauss(28)
u, wu = (u + 1) / 2, wu / 2
length = 28 / w
lam, wl = 1 + length * u**2, 2 * length * u * wu
ma, wa = angular_rule(24)
mb, wb = angular_rule(25)
l1, l2, m1, m2 = np.meshgrid(lam, lam, ma, mb, indexing="ij", sparse=True)
weight = (wl[:, None, None, None] * wl[None, :, None, None]
          * wa[None, None, :, None] * wb[None, None, None, :])
prob = density(l1, l2, m1, m2) * weight
e_dir = np.exp(-w * (m1 - m2) / 2)
e_exc = 1 / e_dir
inv = 2 / R
K_grid = -zeta**2 + zeta * inv * (
    (1 / (l1 + m1) + 1 / (l2 - m2)) * e_dir
    - (1 / (l1 - m1) + 1 / (l2 + m2)) * e_exc) / (e_dir - e_exc)
norm_quad = np.sum(prob)
G_quad = np.sum(prob * elliptic_G(l1, l2, m1, m2))
K_quad = np.sum(prob * K_grid)
K2_quad = np.sum(prob * K_grid**2)
assert abs(norm_quad - 1) < 1e-6
assert abs(G_quad - T_exact) < 1e-5
assert abs(K_quad - T_exact) < 1e-5
# The K^2 integrand is bounded but still direction-dependent at each nucleus.
assert abs(K2_quad / K2_exact - 1) < 2e-3

# Tail constant from the limiting behaviour on the nodal surface.
x1, x2, xm = np.meshgrid(lam, lam, ma, indexing="ij", sparse=True)
h_node = (1 - xm**2) * (1 / (x1**2 - xm**2) + 1 / (x2**2 - xm**2))
surface = np.sum(wl[:, None, None] * wl[None, :, None] * wa[None, None, :]
                 * np.exp(-w * (x1 + x2)) * (x1**2 - xm**2)
                 * (x2**2 - xm**2) * h_node**1.5)
C = ((2 * np.pi)**2 * (R / 2)**6 * w**2 * (2 / 3) * 2**1.5 / R**3
     * surface / norm)

# Independent integration of the full G distribution, logarithmic in Delta.
q = qmc.Sobol(4, scramble=True, seed=17).random_base2(19)
delta_min = 1e-5
log_range = np.log(2 / delta_min)
delta = delta_min * np.exp(log_range * q[:, 0])
m1q = -1 + (2 - delta) * q[:, 1]
m2q = m1q + delta
l1q, l2q = 1 - np.log1p(-q[:, 2]) / w, 1 - np.log1p(-q[:, 3]) / w
pq = (2 * density(l1q, l2q, m1q, m2q) * delta * log_range * (2 - delta)
      * np.exp(w * (l1q + l2q - 2)) / w**2)
Gq = elliptic_G(l1q, l2q, m1q, m2q)
assert abs(np.mean(pq) - 1) < 0.01
cuts = [1e2, 1e4, 1e6]
tails = [np.mean(pq * (Gq > g)) for g in cuts]
second = [np.mean(pq * Gq**2 * (Gq < g)) for g in cuts]
assert abs(tails[1] * cuts[1]**1.5 / C - 1) < 0.03
growth = (second[2] - second[1]) / (np.sqrt(cuts[2]) - np.sqrt(cuts[1]))
assert abs(growth / (3 * C) - 1) < 0.03

# Approach a generic point of the node along its normal.
e1 = np.array([0.3, 0.0, 0.2])


def node_mismatch(z):
    return wave(np.array([*e1, 0.9, 0.5, z]))[0]


z_node = brentq(node_mismatch, -5, 5, xtol=1e-14)
node = np.array([*e1, 0.9, 0.5, z_node])
_, grad_n, kin_n, _ = wave(node)
slope = np.linalg.norm(grad_n)
K_coefficient = kin_n / slope
walk = []
for d in (1e-1, 1e-2, 1e-3):
    f, g, k, _ = wave(node + d * grad_n / slope)
    walk.append((d, 0.5 * np.sum(g**2) / f**2, k / f))
assert abs(walk[-1][1] * 2 * walk[-1][0]**2 - 1) < 0.01
assert abs(K_coefficient) > 1e-3
f, _, k, _ = wave(node + 1e-5 * grad_n / slope)
assert abs(1e-5 * k / f - K_coefficient) < 1e-3

# Symbolic checks: an excited eigenstate and the nodeless hydrogen state.
x, r = sp.symbols("x r", positive=True)
odd = x * sp.exp(-x**2 / 2)
odd_K = -sp.diff(odd, x, 2) / (2 * odd)
odd_G = (sp.diff(odd, x) / odd)**2 / 2
assert sp.simplify(odd_K + x**2 / 2 - sp.Rational(3, 2)) == 0
assert sp.simplify(sp.diff(odd_G + x**2 / 2, x)) != 0
s = sp.exp(-r)
s_K = sp.simplify(-sp.diff(r**2 * sp.diff(s, r), r) / (2 * r**2 * s))
s_G = sp.simplify((sp.diff(s, r) / s)**2 / 2)
s_mean = sp.integrate(sp.expand(4 * r**2 * s_K) * s**2, (r, 0, sp.oo))
s_square = sp.integrate(sp.expand(4 * r**2 * s_K**2) * s**2, (r, 0, sp.oo))
s_var = sp.simplify(s_square - s_mean**2)
assert sp.diff(s_G, r) == 0 and sp.simplify(s_mean - s_G) == 0 and s_var > 0

# Independent samples of psi^2 by rejection from products of 1s densities.
rng = np.random.default_rng(2024)
batch, batches = 400000, 8
parts = []


def draw_1s(count):
    v = rng.normal(size=(count, 3))
    v /= np.linalg.norm(v, axis=1)[:, None]
    return v * rng.gamma(3, 1 / (2 * zeta), count)[:, None]


for _ in range(batches):
    sign = rng.choice([-1.0, 1.0], batch)[:, None]
    pts = np.concatenate([draw_1s(batch) + sign * A,
                          draw_1s(batch) + sign * B], axis=1)
    ra1, rb1 = [np.linalg.norm(pts[:, :3] - c, axis=1) for c in (A, B)]
    ra2, rb2 = [np.linalg.norm(pts[:, 3:] - c, axis=1) for c in (A, B)]
    dd, ee = np.exp(-zeta * (ra1 + rb2)), np.exp(-zeta * (rb1 + ra2))
    keep = rng.random(batch) < (dd - ee)**2 / (2 * (dd**2 + ee**2))
    f, g, k, v = wave(pts[keep])
    parts.append(np.array([k / f, 0.5 * np.sum(g**2, axis=1) / f**2, v]))
    if len(parts) == 1:
        c1, c2 = (ra1 + rb1)[keep] / R, (ra2 + rb2)[keep] / R
        n1, n2 = (ra1 - rb1)[keep] / R, (ra2 - rb2)[keep] / R
        assert np.allclose(elliptic_G(c1, c2, n1, n2), parts[0][1], rtol=1e-5)
K, G, V = np.concatenate(parts, axis=1)
N = len(K)
acceptance = N / (batch * batches)
assert abs(acceptance - (1 - S**2) / 2) < 0.002
se_K = np.std(K, ddof=1) / np.sqrt(N)
naive_se_G = np.std(G, ddof=1) / np.sqrt(N)
assert abs(np.mean(K) - T_exact) < 5 * se_K
energy = K + V
energy_ref = np.mean(energy)
se_E = np.std(energy, ddof=1) / np.sqrt(N)


def blocks(values, n):
    return values[:len(values) // n * n].reshape(-1, n)


sizes = (100, 1000, 10000)
med_var_G = [np.median(np.var(blocks(G, n), axis=1, ddof=1)) for n in sizes]
med_var_K = [np.median(np.var(blocks(K, n), axis=1, ddof=1)) for n in sizes]
assert med_var_G[0] < med_var_G[1] < med_var_G[2]
n_max = 5000
max_seen = np.median(np.max(blocks(G, n_max), axis=1))
max_law = (n_max * C / np.log(2))**(2 / 3)
# About 200 blocks: the median maximum has a statistical error near 7 percent.
assert abs(max_seen / max_law - 1) < 0.3


def typical_error(values, n, reference):
    return np.median(abs(np.mean(blocks(values, n), axis=1) - reference))


errors = []
for n in (1000, 10000):
    errors.append((n, typical_error(K, n, T_exact),
                   typical_error(G, n, T_exact),
                   typical_error(energy, n, energy_ref),
                   typical_error(G + V, n, energy_ref)))
assert errors[0][3] < errors[0][4]

print(f"Separation R = {R:.1f} bohr; exponent zeta = {zeta:.1f} bohr^-1")
print(f"Overlap S = {S:.6f}")
print(f"t_aa = {t_aa:.6f}, t_ab = {t_ab:.6f} hartree")
print(f"q_aa = {q_aa:.6f}, q_ab = {q_ab:.6f} hartree^2")
print(f"Kinetic energy, closed form = {T_exact:.6f} hartree")
print(f"Kinetic energy, converted = {T_exact*hartree_ev:.4f} eV")
print(f"Quadrature <K> = {K_quad:.6f}, <G> = {G_quad:.6f} hartree")
print(f"<K^2>: closed {K2_exact:.5f}, quadrature {K2_quad:.5f} hartree^2")
print(f"Variance of K = {var_K:.5f} hartree^2")
print(f"Standard deviation of K = {np.sqrt(var_K):.5f} hartree")
print(f"Tail constant C = {C:.6f} hartree^(3/2)")
for g, tail, moment in zip(cuts, tails, second):
    print(f"g={g:.0e} hartree: P(G>g)={tail:.4e}, "
          f"P*g^1.5/C={tail*g**1.5/C:.4f}")
    print(f"  second moment with G<g = {moment:.4f} hartree^2")
print(f"Cut-moment growth / (3C) = {growth/(3*C):.4f}")
print(f"Node point: electron 1 = {e1} bohr")
print(f"  electron 2 = (0.9, 0.5, {z_node:.6f}) bohr")
print(f"Limit of d*K at node = {K_coefficient:.6f} hartree bohr")
for d, gv, kv in walk:
    print(f"d={d:.3f} bohr: G={gv:.4f}, K={kv:.4f} hartree")
print(f"Hydrogen 1s: G = {float(s_G):.3f} hartree, "
      f"var K = {float(s_var):.3f} hartree^2")
print(f"Independent samples = {N}; acceptance = {acceptance:.5f}")
print(f"Sample mean K = {np.mean(K):.6f} +/- {se_K:.6f} hartree")
print(f"Sample mean G = {np.mean(G):.6f} hartree")
print(f"  naive error bar of G = {naive_se_G:.6f} hartree")
print(f"Largest G in whole sample = {np.max(G):.2f} hartree")
print(f"Mean K+V = {energy_ref:.6f} +/- {se_E:.6f} hartree")
print(f"Mean K+V, converted = {energy_ref*hartree_ev:.3f} eV")
print(f"Sample standard deviation K+V = {np.std(energy):.5f} hartree")
for n, vg, vk in zip(sizes, med_var_G, med_var_K):
    print(f"n={n}: median sample var G={vg:.4f}, K={vk:.4f} hartree^2")
print(f"n={n_max}: median largest G={max_seen:.3f}, "
      f"tail law={max_law:.3f} hartree")
for n, ek, eg, ee, egv in errors:
    print(f"n={n}: median |error| K={ek:.5f}, G={eg:.5f} hartree")
    print(f"  median |error| K+V={ee:.5f}, G+V={egv:.5f} hartree")
print("OK")
```

It prints:

```
Separation R = 2.0 bohr; exponent zeta = 1.0 bohr^-1
Overlap S = 0.586453
t_aa = 0.500000, t_ab = 0.112779 hartree
q_aa = 1.250000, q_ab = 0.011278 hartree^2
Kinetic energy, closed form = 1.322597 hartree
Kinetic energy, converted = 35.9897 eV
Quadrature <K> = 1.322597, <G> = 1.322597 hartree
<K^2>: closed 4.51373, quadrature 4.51459 hartree^2
Variance of K = 2.76446 hartree^2
Standard deviation of K = 1.66267 hartree
Tail constant C = 0.072841 hartree^(3/2)
g=1e+02 hartree: P(G>g)=7.3926e-05, P*g^1.5/C=1.0149
  second moment with G<g = 3.5005 hartree^2
g=1e+04 hartree: P(G>g)=7.2747e-08, P*g^1.5/C=0.9987
  second moment with G<g = 23.2202 hartree^2
g=1e+06 hartree: P(G>g)=7.2840e-11, P*g^1.5/C=1.0000
  second moment with G<g = 219.8519 hartree^2
Cut-moment growth / (3C) = 0.9998
Node point: electron 1 = [0.3 0.  0.2] bohr
  electron 2 = (0.9, 0.5, 0.277187) bohr
Limit of d*K at node = -0.075206 hartree bohr
d=0.100 bohr: G=50.7107, K=0.7406 hartree
d=0.010 bohr: G=5000.4728, K=-5.9951 hartree
d=0.001 bohr: G=499998.1133, K=-73.6758 hartree
Hydrogen 1s: G = 0.500 hartree, var K = 1.000 hartree^2
Independent samples = 1049152; acceptance = 0.32786
Sample mean K = 1.324250 +/- 0.001593 hartree
Sample mean G = 1.319002 hartree
  naive error bar of G = 0.002955 hartree
Largest G in whole sample = 1285.03 hartree
Mean K+V = -0.845785 +/- 0.000272 hartree
Mean K+V, converted = -23.015 eV
Sample standard deviation K+V = 0.27869 hartree
n=100: median sample var G=0.3703, K=1.9776 hartree^2
n=1000: median sample var G=1.2734, K=2.3962 hartree^2
n=10000: median sample var G=3.1283, K=2.5731 hartree^2
n=5000: median largest G=69.418, tail law=65.115 hartree
n=1000: median |error| K=0.03429, G=0.03969 hartree
  median |error| K+V=0.00514, G+V=0.05235 hartree
n=10000: median |error| K=0.00922, G=0.01536 hartree
  median |error| K+V=0.00178, G+V=0.01871 hartree
OK
```
